# Can octahedral WH6 be built from sd5 hybrids?: a numerical check

```python
# Result under test: six equivalent orthonormal sd5 hybrids
#     h = sqrt(1/6) s + sqrt(5/6) d_sigma(axis)
# have axes with cos(angle)^2 = 1/5 (63.43 or 116.57 degrees), which are the
# six fivefold axes of an icosahedron; an octahedron cannot satisfy this.
# Symbols: overlap = angular integral of two hybrids; beta = coupling of a
# hydrogen 1s orbital to the hybrid pointing at it; r = W-H distance.
# WH6 is then computed by RHF and MP2 (def2-SVP with effective core potential).
import itertools
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, scf, mp

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9

# ---------- quadrature on the unit sphere (exact for these polynomials) ------
z_nodes, z_weights = np.polynomial.legendre.leggauss(8)
phi_nodes = 2 * np.pi * np.arange(16) / 16
Z, PHI = np.meshgrid(z_nodes, phi_nodes, indexing="ij")
RHO = np.sqrt(1 - Z**2)
points = np.stack([RHO * np.cos(PHI), RHO * np.sin(PHI), Z], -1).reshape(-1, 3)
weights = np.repeat(z_weights, 16) * 2 * np.pi / 16


def direction(theta, phi=0.0):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def hybrid(axis, ws=1 / 6, wp=0.0, wd=5 / 6):
    """Values on the sphere of a hybrid with given s, p and d weights."""
    c = points @ axis
    return (np.sqrt(ws) + np.sqrt(3 * wp) * c
            + np.sqrt(5 * wd) * (3 * c**2 - 1) / 2) / np.sqrt(4 * np.pi)


def overlap(a, b, **w):
    return np.sum(weights * hybrid(a, **w) * hybrid(b, **w))


def overlap_matrix(axes):
    h = np.array([hybrid(a) for a in axes])
    return (h * weights) @ h.T


# ---------- overlap law and its zeros ----------------------------------------
z_axis = direction(0.0)
for theta in np.linspace(0, np.pi, 13):
    assert abs(overlap(z_axis, direction(theta))
               - (5 * np.cos(theta)**2 - 1) / 4) < 1e-12
small = brentq(lambda t: overlap(z_axis, direction(t)), 0.1, np.pi / 2)
large = brentq(lambda t: overlap(z_axis, direction(t)), np.pi / 2, 3.0)
assert abs(small - np.arccos(1 / np.sqrt(5))) < 1e-10
assert abs(large - np.arccos(-1 / np.sqrt(5))) < 1e-10

# ---------- the remaining axes are forced: search over azimuth ---------------
second = direction(small)


def azimuth_overlap(phi):
    return overlap(second, direction(small, phi))


scan = np.radians(np.arange(0.5, 360.0, 1.0))
values = np.array([azimuth_overlap(p) for p in scan])
azimuths = [brentq(azimuth_overlap, scan[i], scan[i + 1])
            for i in range(len(scan) - 1) if values[i] * values[i + 1] < 0]
assert len(azimuths) == 4
assert np.allclose(np.degrees(azimuths), [72, 144, 216, 288], atol=1e-6)
axes = np.array([z_axis, second] + [direction(small, p) for p in azimuths])
assert np.allclose(overlap_matrix(axes), np.eye(6), atol=1e-9)
density = sum(hybrid(a)**2 for a in axes)
assert np.allclose(density, 6 / (4 * np.pi), atol=1e-9)

# ---------- one lobe per axis: 64 arrangements, sorted into shapes -----------
permutations = [np.array(p) for p in itertools.permutations(range(6))]
classes = {}
for signs in itertools.product([1, -1], repeat=6):
    ends = axes * np.array(signs)[:, None]
    close = (ends @ ends.T > 0).astype(int) - np.eye(6, dtype=int)
    classes.setdefault(int(close.sum()) // 2, []).append((ends, close))
for members in classes.values():
    reference = members[0][1]
    for _, close in members:
        assert any(np.array_equal(close[np.ix_(p, p)], reference)
                   for p in permutations)
class_sizes = {k: len(classes[k]) for k in sorted(classes)}
assert class_sizes == {5: 12, 6: 20, 9: 20, 10: 12}
# symmetry: count permutations that preserve all angles (10: C5v, 6: C3v)
orders = {k: sum(np.array_equal(classes[k][0][1][np.ix_(p, p)],
                                classes[k][0][1]) for p in permutations)
          for k in class_sizes}
assert orders == {5: 10, 6: 6, 9: 6, 10: 10}
names = {k: "C5v" if orders[k] == 10 else "C3v" for k in orders}

# ---------- octahedron --------------------------------------------------------
octahedron = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                       [0, -1, 0], [0, 0, 1], [0, 0, -1]], float)
oct_matrix = overlap_matrix(octahedron)
oct_eigs = np.linalg.eigvalsh(oct_matrix)
assert np.allclose(oct_eigs, [0, 0, 0, 1, 2.5, 2.5], atol=1e-10)

# ---------- covalent model: diagonalize 6 metal + 6 hydrogen orbitals ---------
X, Y, ZZ = points.T
metal = np.array([np.ones_like(X) / np.sqrt(4 * np.pi)]
                 + [np.sqrt(15 / (4 * np.pi)) * f for f in
                    (X * Y, Y * ZZ, ZZ * X, (X**2 - Y**2) / 2)]
                 + [np.sqrt(5 / (16 * np.pi)) * (3 * ZZ**2 - 1)])


def covalent_energy(ends):
    """Energy of 12 electrons in units of beta, all site energies zero."""
    c = (metal * weights) @ np.array([hybrid(a) for a in ends]).T
    h = np.block([[np.zeros((6, 6)), -c], [-c.T, np.zeros((6, 6))]])
    return 2 * np.linalg.eigvalsh(h)[:6].sum()


model_sd5 = covalent_energy(axes)
model_oct = covalent_energy(octahedron)
assert abs(model_sd5 + 12) < 1e-7
assert abs(model_oct + 2 * (1 + np.sqrt(10))) < 1e-7
rng = np.random.default_rng(3)
for _ in range(200):
    trial = rng.normal(size=(6, 3))
    trial /= np.linalg.norm(trial, axis=1)[:, None]
    eigs = np.clip(np.linalg.eigvalsh(overlap_matrix(trial)), 0, None)
    energy = covalent_energy(trial)
    assert abs(energy + 2 * np.sqrt(eigs).sum()) < 1e-5
    assert energy > -12 - 1e-9

# ---------- weights that make octahedral hybrids orthogonal -------------------
ws, wp, wd = np.linalg.solve([[1, 1, 1], [1, 0, -0.5], [1, -1, 1]], [1, 0, 0])
for other in octahedron[1:]:
    assert abs(overlap(octahedron[0], other, ws=ws, wp=wp, wd=wd)) < 1e-12


# ---------- WH6 from first principles -----------------------------------------
def compute_wh6(ends, r, octahedral=False, correlated=True):
    atoms = [["W", (0.0, 0.0, 0.0)]]
    atoms += [["H", tuple(float(x) for x in r * e)] for e in ends]
    mol = gto.M(atom=atoms, basis="def2-svp", ecp={"W": "def2-svp"},
                unit="Bohr", symmetry=octahedral, verbose=0)
    assert mol.nelectron == 20
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    if octahedral:  # a1g2 eg4 t1u6 above the W 5s and 5p shells
        mf.irrep_nelec = {"Ag": 8, "B1u": 4, "B2u": 4, "B3u": 4}
    mf.kernel()
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    result = {"hf": mf.e_tot}
    if not correlated:
        return result
    occupied = np.where(mf.mo_occ > 0)[0]
    occupied = occupied[np.argsort(mf.mo_energy[occupied])]
    core, valence = occupied[:4], occupied[4:]
    result["gap"] = (mf.mo_energy[mf.mo_occ == 0].min()
                     - mf.mo_energy[occupied].max())
    s_val, s_vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
    root = (s_vec * np.sqrt(s_val)) @ s_vec.T
    share = (root @ np.asarray(mf.mo_coeff)[:, valence])**2
    labels = mol.ao_labels(fmt=None)
    for shell in "spd":
        rows = [i for i, lab in enumerate(labels)
                if lab[0] == 0 and lab[2][-1] == shell]
        result[shell] = share[rows].sum(axis=0)
    correlation = mp.MP2(mf, frozen=[int(i) for i in core]).kernel()[0]
    result["mp2"] = mf.e_tot + correlation
    return result


r_scan = np.array([3.1, 3.3, 3.5])
e_scan = np.array([compute_wh6(octahedron, r, True, False)["hf"]
                   for r in r_scan])
curve = np.polyfit(r_scan - 3.3, e_scan - e_scan[1], 2)
r_best = 3.3 - curve[1] / (2 * curve[0])
assert curve[0] > 0 and 3.0 < r_best < 3.6
oct_result = compute_wh6(octahedron, r_best, True)
assert oct_result["hf"] < e_scan.min() + 5e-4  # error of a 3-point parabola
assert oct_result["gap"] > 0
shapes = {k: compute_wh6(classes[k][0][0], r_best) for k in class_sizes}
best = min(shapes, key=lambda k: shapes[k]["hf"])
drop_hf = oct_result["hf"] - shapes[best]["hf"]
drop_mp2 = oct_result["mp2"] - shapes[best]["mp2"]
assert drop_hf > 0 and drop_mp2 > 0
oct_sd = oct_result["s"] + oct_result["d"]
unpartnered = int(np.sum(oct_sd < 1e-6))
assert unpartnered == 3
best_sd = shapes[best]["s"] + shapes[best]["d"]
assert best_sd.sum() > oct_sd.sum()

# ---------- output --------------------------------------------------------------
print(f"sd5 angle, small: {np.degrees(small):.4f} degrees")
print(f"sd5 angle, large: {np.degrees(large):.4f} degrees")
print("azimuths of other axes:",
      " ".join(f"{np.degrees(a):.2f}" for a in azimuths), "degrees")
print(f"octahedral overlap at 90 degrees: {oct_matrix[0, 2]:.4f}")
print(f"octahedral overlap at 180 degrees: {oct_matrix[0, 1]:.4f}")
print("octahedral overlap eigenvalues:",
      " ".join(f"{abs(e):.3f}" for e in oct_eigs))
print(f"model energy, sd5 axes: {model_sd5:.4f} beta")
print(f"model energy, octahedron: {model_oct:.4f} beta")
print(f"octahedron / sd5 model energy: {model_oct / model_sd5:.4f}")
print(f"octahedral s, p, d weights: {ws:.4f} {wp:.4f} {wd:.4f}")
for k in class_sizes:
    print(f"shape with {k} small angles: {names[k]}, "
          f"{class_sizes[k]} of 64 choices")
print("WH6, RHF and MP2, def2-SVP with core potential")
for r, e in zip(r_scan, e_scan):
    print(f"octahedron RHF at r = {r:.1f} bohr: {e:.6f} hartree")
print(f"best octahedral r: {r_best:.4f} bohr = {r_best * BOHR_NM:.5f} nm")
print(f"octahedron RHF energy: {oct_result['hf']:.6f} hartree")
print(f"octahedron MP2 energy: {oct_result['mp2']:.6f} hartree")
print(f"octahedron orbital gap: {oct_result['gap']:.4f} hartree")
print("energies relative to octahedron, same r (hartree):")
for k in class_sizes:
    print(f"  {names[k]}, {k} small angles: "
          f"RHF {shapes[k]['hf'] - oct_result['hf']:.4f}, "
          f"MP2 {shapes[k]['mp2'] - oct_result['mp2']:.4f}")
print(f"lowest RHF sd5 shape: {names[best]}, {best} small angles")
print(f"its RHF lowering: {drop_hf:.4f} hartree = "
      f"{drop_hf * HARTREE_EV:.2f} eV")
print(f"its MP2 lowering: {drop_mp2:.4f} hartree = "
      f"{drop_mp2 * HARTREE_EV:.2f} eV")
print(f"octahedral valence orbitals without W s,d: {unpartnered} of 6")
print("W Loewdin population in valence orbitals (electrons):")
for title, res in (("octahedron", oct_result), ("lowest sd5", shapes[best])):
    print(f"  {title}: s {2 * res['s'].sum():.3f}, "
          f"p {2 * res['p'].sum():.3f}, d {2 * res['d'].sum():.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
sd5 angle, small: 63.4349 degrees
sd5 angle, large: 116.5651 degrees
azimuths of other axes: 72.00 144.00 216.00 288.00 degrees
octahedral overlap at 90 degrees: -0.2500
octahedral overlap at 180 degrees: 1.0000
octahedral overlap eigenvalues: 0.000 0.000 0.000 1.000 2.500 2.500
model energy, sd5 axes: -12.0000 beta
model energy, octahedron: -8.3246 beta
octahedron / sd5 model energy: 0.6937
octahedral s, p, d weights: 0.1667 0.5000 0.3333
shape with 5 small angles: C5v, 12 of 64 choices
shape with 6 small angles: C3v, 20 of 64 choices
shape with 9 small angles: C3v, 20 of 64 choices
shape with 10 small angles: C5v, 12 of 64 choices
WH6, RHF and MP2, def2-SVP with core potential
octahedron RHF at r = 3.1 bohr: -69.452208 hartree
octahedron RHF at r = 3.3 bohr: -69.499547 hartree
octahedron RHF at r = 3.5 bohr: -69.496992 hartree
best octahedral r: 3.3898 bohr = 0.17938 nm
octahedron RHF energy: -69.503398 hartree
octahedron MP2 energy: -69.695728 hartree
octahedron orbital gap: 0.3358 hartree
energies relative to octahedron, same r (hartree):
  C5v, 5 small angles: RHF -0.1631, MP2 -0.2343
  C3v, 6 small angles: RHF -0.1609, MP2 -0.2342
  C3v, 9 small angles: RHF -0.1245, MP2 -0.2202
  C5v, 10 small angles: RHF -0.1024, MP2 -0.2096
lowest RHF sd5 shape: C5v, 5 small angles
its RHF lowering: 0.1631 hartree = 4.44 eV
its MP2 lowering: 0.2343 hartree = 6.37 eV
octahedral valence orbitals without W s,d: 3 of 6
W Loewdin population in valence orbitals (electrons):
  octahedron: s 0.727, p 1.371, d 2.678
  lowest sd5: s 0.607, p 0.687, d 4.365
ALL CHECKS PASSED
```
